\section*{Electrostatic correction to the atomic-sphere energy for muffin-tin charge densities}

\section*{The problem}

An elemental crystal has the bcc, fcc or hcp structure, the last with the ideal axial ratio $c/a=\sqrt{8/3}$. In each of these structures all sites are equivalent. The volume per atom is $\Omega$, and the atomic-sphere radius $s$ is defined by $\Omega=4\pi s^3/3$. Each nucleus has charge $Ze$, with $e>0$. The electron density is of muffin-tin form: around each site it is a spherical function $n(r)$ for $r<r_m$, and outside these spheres it has the constant value $n_0$. The spheres do not overlap, so $r_m$ is at most half the nearest-neighbour distance.

In the atomic-sphere approximation (ASA) the cell of each atom is replaced by a sphere of radius $s$. Here the sphere contains the same $n(r)$ for $r<r_m$ and the density $n_0$ for $r_m<r<s$. Because the sphere and the cell have equal volumes, the sphere is neutral. The ASA energy is that of one isolated sphere. Interactions between spheres are left out by definition, although spheres of radius $s$ on neighbouring sites overlap (part (f)) and overlapping neutral spheres do interact.

The question is how the electrostatic energy per atom of the crystal, $U_{\rm cr}$, differs from the ASA value $U_{\rm ASA}$ at this fixed density. Gaussian units are used.

\section*{Part (a): the effective charge}

\textbf{Question.} Write the charge density of the crystal as a uniform background plus one localized charge per site. Find the total localized charge and state its meaning.

\textbf{Answer.} Extend the density $n_0$ through all space and put the remainder into the spheres:
\begin{equation}
\rho(\mathbf r)=-en_0+\sum_{\mathbf R}\rho_c(\mathbf r-\mathbf R),
\end{equation}
\begin{equation}
\rho_c(\mathbf r)=
\begin{cases}
e\,[Z\delta(\mathbf r)-n(r)+n_0], & r<r_m,\\
0, & r>r_m .
\end{cases}
\end{equation}
The sum runs over all sites. Since each atom is neutral, the localized charge balances the background in one atomic volume:
\begin{equation}
\int\rho_c\,d^3r=en_0\Omega\equiv qe,\qquad q=n_0\Omega=\frac{4\pi s^3}{3}\,n_0 .
\end{equation}
Thus $q$ is the charge of the muffin-tin sphere, in units of $e$, measured relative to a uniform electron density $n_0$. It is neither an ionic charge nor, in general, the valence. If $n_0=0$, then $q=0$ and the crystal consists of neutral, non-overlapping spherical atoms.

\section*{Part (b): what the difference depends on}

\textbf{Question.} Show that $U_{\rm cr}-U_{\rm ASA}$ depends on $\rho_c$ through its total charge $qe$ alone.

\textbf{Answer.} To keep all integrals finite, let each nucleus be a small spherical ball of radius $b<r_m$, and let $b\to0$ at the end. Let $g(r)$ be a spherical density of unit total charge inside the same radius. Split the localized charge as
\begin{equation}
\rho_c(r)=qe\,g(r)+d(r),\qquad \int d\,d^3r=0 .
\end{equation}
The reference system consists of the charges $qe\,g$ and the background. Its charge density and potential are $\rho_p$ and $V_p$, and its energy per atom is $U_p$.

The remainder $d$ is spherical and neutral. By Gauss's law its field vanishes for $r>r_m$, and its potential $w(r)$ can be taken as zero there. Let $D$ and $W$ be the sums of $d$ and $w$ over all sites. For a primitive cell with $N_b$ atoms,
\begin{equation}
N_bU_{\rm cr}=\frac12\int_{\rm cell}(\rho_p+D)(V_p+W)\,d^3r .
\end{equation}
The two cross terms are equal. With $\nabla^2V_p=-4\pi\rho_p$ and $\nabla^2W=-4\pi D$, Green's theorem turns their difference into a surface integral, which vanishes because opposite faces of a periodic cell cancel. Moreover, $w$ from one site vanishes wherever $d$ from another is nonzero. Hence, per atom,
\begin{equation}
U_{\rm cr}=U_p^{\rm cr}+\int d\,V_p^{\rm cr}\,d^3r+\frac12\int d\,w\,d^3r .
\label{eq:split}
\end{equation}
The same expression holds in the ASA, with $V_p^{\rm ASA}$ and $U_p^{\rm ASA}$. There the surface term vanishes because $w$ and its derivative are zero at $r=s$. The last term is the same in both geometries.

For the middle term, only the spherical average $\bar V_p(r)$ about the site matters, because $d$ is spherical. Inside the muffin-tin sphere, Poisson's equation gives
\begin{equation}
\frac1{r^2}\frac{d}{dr}\left(r^2\frac{d\bar V_p}{dr}\right)
=-4\pi qe\,g(r)+4\pi en_0 .
\end{equation}
Let $Q_g(r)$ be the part of the unit charge $g$ within radius $r$. Multiplying by $r^2$, integrating from zero, and using $4\pi n_0/3=q/s^3$ gives
\begin{equation}
\frac{d\bar V_p}{dr}=-\frac{qe\,Q_g(r)}{r^2}+\frac{qe\,r}{s^3}.
\end{equation}
If $u(r)$ is the potential of $g$ alone, so that $u'=-Q_g/r^2$ and $u=1/r$ for $r>b$, a second integration yields
\begin{equation}
\bar V_p(r)=qe\,u(r)+C+\frac{qe\,r^2}{2s^3}.
\label{eq:mean}
\end{equation}
The crystal and the ASA sphere differ here in the constant $C$ alone. Since $d$ is neutral, $C$ contributes nothing to $\int d\,V_p$, and the middle terms are equal. Therefore
\begin{equation}
U_{\rm cr}-U_{\rm ASA}=U_p^{\rm cr}-U_p^{\rm ASA}.
\label{eq:reduction}
\end{equation}
The right-hand side contains $q$ and the geometry, but not the shape of $\rho_c$. The self-energy of the small charge $qe\,g$ is the same in both terms and cancels. In each geometry the $r^2$ term in \eqref{eq:mean} adds a correction of order $b^2$, and this correction is the same in both, so the difference does not depend on $b$. Point charges can therefore be used from here on, with their self-energy omitted.

\section*{Part (c): the point charge in the atomic sphere}

\textbf{Question.} Calculate $U_p^{\rm ASA}$ without the self-energy of the point charge.

\textbf{Answer.} The point charge $qe$ attracts the background of density $-en_0$ with energy
\begin{equation}
-qe^2n_0\int_0^s\frac{4\pi r^2}{r}\,dr
=-2\pi qe^2n_0s^2=-\frac32\,\frac{q^2e^2}{s},
\end{equation}
where $n_0=3q/(4\pi s^3)$. The background repels itself. Build it up in shells: at radius $r$ the charge already present has magnitude $eq\,r^3/s^3$, and the next shell adds $3eq\,r^2dr/s^3$. The work required is
\begin{equation}
\int_0^s\frac1r\,\frac{eq\,r^3}{s^3}\,\frac{3eq\,r^2}{s^3}\,dr
=\frac{3q^2e^2}{s^6}\int_0^sr^4\,dr=\frac35\,\frac{q^2e^2}{s}.
\end{equation}
The sum is
\begin{equation}
U_p^{\rm ASA}=-\frac9{10}\,\frac{q^2e^2}{s}=-1.8\,\frac{q^2e^2}{2s}.
\label{eq:asa}
\end{equation}

\section*{Part (d): the point charges in the crystal}

\textbf{Question.} Express $U_p^{\rm cr}$ by a Madelung constant $\alpha_M$, and derive a rapidly convergent formula for this constant.

\textbf{Answer.} The cell is neutral, so a constant added to the potential does not change the energy. Choose the potential with zero mean over the cell. The uniform background then contributes nothing to $\frac12\int\rho_pV_p$. Let $qe\,v_M$ be the potential at a site after the site's own $qe/r$ has been removed. Then
\begin{equation}
U_p^{\rm cr}=\frac12(qe)(qe\,v_M)=-\alpha_M\frac{q^2e^2}{2s},
\qquad \alpha_M=-s\,v_M .
\label{eq:crystal}
\end{equation}

To find $v_M$, take unit point charges and add and subtract at each site the Gaussian charge $(\eta^3/\pi^{3/2})e^{-\eta^2r^2}$. Its potential is $\operatorname{erf}(\eta r)/r$, since
\begin{equation}
\frac1r\frac{d^2}{dr^2}\operatorname{erf}(\eta r)
=-\frac{4\eta^3}{\sqrt\pi}\,e^{-\eta^2r^2}
=-4\pi\,\frac{\eta^3}{\pi^{3/2}}\,e^{-\eta^2r^2}.
\end{equation}
A point charge minus its Gaussian has the short-range potential $\operatorname{erfc}(\eta r)/r$, which is summed over sites. At the origin, removing the site's own $1/r$ leaves $-\operatorname{erf}(\eta r)/r\to-2\eta/\sqrt\pi$.

The Gaussians and the background form a smooth periodic charge. Let $V_c=N_b\Omega$ be the primitive-cell volume, $\boldsymbol\tau$ the basis positions with one atom at the origin, and $S(\mathbf G)=\sum_{\boldsymbol\tau}e^{-i\mathbf G\cdot\boldsymbol\tau}$. For $\mathbf G\ne0$ the charge has Fourier components $S(\mathbf G)e^{-G^2/4\eta^2}/V_c$, and Poisson's equation multiplies each by $4\pi/G^2$. The $\mathbf G=0$ component of the charge is cancelled by the background, and that of the potential is set to zero.

The short-range part still has a nonzero mean,
\begin{equation}
\frac1\Omega\int_0^\infty4\pi r\,\operatorname{erfc}(\eta r)\,dr
=\frac{4\pi}{\Omega\eta^2}\int_0^\infty x\,\operatorname{erfc}(x)\,dx
=\frac{\pi}{\eta^2\Omega},
\end{equation}
because integration by parts gives $1/4$ for the last integral. This mean must be subtracted. With $\mathbf R$ the position of a site relative to the one at the origin,
\begin{align}
v_M={}&\sum_{\mathbf R\ne0}\frac{\operatorname{erfc}(\eta R)}R
+\frac{4\pi}{V_c}\sum_{\mathbf G\ne0}S(\mathbf G)\frac{e^{-G^2/4\eta^2}}{G^2}\notag\\
&-\frac{2\eta}{\sqrt\pi}-\frac{\pi}{\eta^2\Omega}.
\label{eq:ewald}
\end{align}
This is the Ewald sum. The complete sum does not depend on $\eta$, because the Gaussians were added and subtracted. The terms for $\mathbf G$ and $-\mathbf G$ combine to a real number. Numerical summation with $\eta=1.2/s$ gives $\alpha_M=1.791859$ for bcc, $1.791747$ for fcc and $1.791676$ for hcp.

\section*{Part (e): the correction and its size}

\textbf{Question.} Find $U_{\rm cr}-U_{\rm ASA}$ in rydbergs. Evaluate it with $\alpha_M=1.79186$, $1.79175$ and $1.79168$ for bcc, fcc and hcp, taking $s=3$ Bohr radii and $n_0=0.02$ electrons per cubic Bohr radius. Can the differences between the structures be trusted?

\textbf{Answer.} Inserting \eqref{eq:asa} and \eqref{eq:crystal} into \eqref{eq:reduction} gives
\begin{equation}
U_{\rm cr}-U_{\rm ASA}=(1.8-\alpha_M)\frac{q^2e^2}{2s}.
\label{eq:result}
\end{equation}
With the Bohr radius $a_0=\hbar^2/(me^2)$, one rydberg is $e^2/(2a_0)$. The correction to be added to the ASA energy is therefore
\begin{equation}
\Delta U=(1.8-\alpha_M)\frac{q^2}{s/a_0}\ {\rm Ry\ per\ atom}.
\end{equation}
It is positive for all three structures: at this density the ASA electrostatic energy is too low.

The model parameters give
\begin{align}
\Omega&=\frac{4\pi}{3}\,3^3\,a_0^3=113.10\,a_0^3,\\
q&=0.02\times113.10=2.262,\\
\frac{q^2}{s/a_0}&=\frac{(2.262)^2}{3}=1.7055 .
\end{align}
Multiplication by $1.8-\alpha_M$ gives the following corrections per atom, where $1\,{\rm Ry}=13.606$ eV.
\begin{center}
\begin{tabular}{lccc}
 & $1.8-\alpha_M$ & $\Delta U$ (mRy) & $\Delta U$ (meV)\\
bcc & 0.00814 & 13.9 & 189\\
fcc & 0.00825 & 14.1 & 191\\
hcp & 0.00832 & 14.2 & 193
\end{tabular}
\end{center}

At equal $s$ and $q$, the six-decimal constants of part (d) put the fcc correction 0.19 mRy and the hcp correction 0.31 mRy above that of bcc. Rounding $\alpha_M$ to five decimals can shift each correction by up to $5\times10^{-6}\times1.7055\,{\rm Ry}=0.0085$ mRy. A difference of two can then shift by up to 0.017 mRy. This is negligible for the correction itself, but it is about 9\% of the fcc--bcc difference.

The choice of $n_0$ matters more. Since $\Delta U\propto q^2$, a 1\% change in $q$ at fixed $s$ changes $\Delta U$ by about 2\%, or 0.28 mRy for bcc. If the same relative error enters $n_0$ in all structures, the differences change by only about 2\% of themselves per 1\% in $n_0$. An error in one structure alone is more serious: about 0.7\% already equals the whole fcc--bcc difference of 0.19 mRy, and about 0.4\% the hcp--fcc difference of 0.12 mRy. The structural differences are therefore meaningful only if the relative error of $n_0$ between the structures compared is well below these values. This condition is necessary but not sufficient: it presumes the muffin-tin form, and a small departure from that form can reverse the sign of the fcc--bcc difference (part (f)). The hcp numbers also hold only for the ideal axial ratio. At equal $s$ and $q$, $c/a=1.587$ gives $\alpha_M=1.791455$ and an hcp--fcc difference of 0.50 mRy, and $c/a=1.856$ gives $\alpha_M=1.787016$ and 8.1 mRy. For a real hcp metal $\alpha_M$ must be evaluated at its own $c/a$.

\section*{Part (f): conditions of validity}

\textbf{Question.} Which assumption fails if $\rho_c$ extends to the radius $s$? Illustrate this for bcc with a uniform ball of charge $qe$ and radius $s$ at each site. What else limits the use of the correction in an ASA calculation?

\textbf{Answer.} In bcc with cubic lattice constant $a$, half the nearest-neighbour distance is $\sqrt3\,a/4$, while $s=(3/8\pi)^{1/3}a$. The touching radius is thus $0.879\,s$, and balls of radius $s$ overlap. The remainders $d$ on neighbouring sites then interact, and \eqref{eq:split} no longer holds.

In the ASA the ball cancels the background at every point, so $U_{\rm ASA}=0$. In the crystal the overlaps are positively charged and the gaps negatively charged. Let $f(G)$ be the Fourier transform of one ball,
\begin{equation}
f(G)=3qe\,\frac{\sin x-x\cos x}{x^3},\qquad x=Gs .
\end{equation}
With $\rho_{\mathbf G}=f(G)/\Omega$ and $V_{\mathbf G}=4\pi\rho_{\mathbf G}/G^2$, the energy per atom is
\begin{equation}
U_{\rm cr}=\frac\Omega2\sum_{\mathbf G\ne0}\rho_{\mathbf G}^*V_{\mathbf G}
=\frac{2\pi}{\Omega}\sum_{\mathbf G\ne0}\frac{|f(G)|^2}{G^2}.
\end{equation}
The self-energy of the balls is finite and is included here and in the ASA. Summing numerically over $G\le60/s$ gives $0.0055\,q^2/(s/a_0)$ Ry. Equation \eqref{eq:result} would give $0.0081$ in the same unit, which is too large by about 47\% of the true value. The ASA charge in this example is zero for every $q$, so the crystal energy is set by the way the charge is continued into the crystal. The 47\% shows that overlap breaks the derivation; it is not a typical error of the formula.

An actual ASA density generally varies between the touching radius and $s$. Equation \eqref{eq:result} is then an estimate that requires a choice of $n_0$, for example $n(s)$ or the mean density in that outer shell. The ASA density alone does not fix the crystal density, so the exact difference depends on what the crystal density is. If it is taken as $-en_0+\sum\rho_c$ with $\rho_c$ reaching to $s$, then for $n\propto e^{-kr/s}$ with $k=1$ or $2$ in bcc, and $n_0$ between $n(s)$ and $n$ at the touching radius, \eqref{eq:result} is right to within 1\%, and the result simply follows the chosen $n_0$. A periodic density that is not of muffin-tin form behaves differently. Take point nuclei $Ze$, each with a cloud of $Z$ electrons $\propto e^{-r^2/2\sigma^2}$, and let the ASA density be the spherical average scaled to neutrality. In units of $10^{-3}Z^2/(s/a_0)$ Ry, $\sigma=0.8\,s$ gives an exact difference of $7.7$ for bcc, against $8.0$ from either choice of $n_0$, and an fcc--bcc difference of $-0.23$ against $+0.10$. For $\sigma=0.5\,s$ the exact bcc difference is $-9.5$ ($-4.7$ if neutrality is restored by adding a constant density), against $+4.6$ to $+4.8$. The spread between choices of $n_0$ is thus not an error bound, and outside the muffin-tin form neither the size nor the sign of the correction is assured.

The correction also concerns the electrostatic energy alone. For the muffin-tin density assumed here, a local-density exchange-correlation energy is the same in both geometries: the spheres $r<r_m$ are identical, and the regions of density $n_0$ have equal volumes. The kinetic energy is a separate matter. Errors made by solving the wave equation in overlapping atomic spheres are not removed by $\Delta U$.
